**Coulomb pairing of interstitial iron with boron acceptors**

The program tests the pairing time τ = 1/(4πDNR_c), with R_c = e²/(4πεkT), for positive iron captured by negative acceptors. Here D is the iron diffusivity, N the acceptor density, ε the static permittivity, T the temperature and R_c the Coulomb capture radius. It integrates the steady transport equation outward and asserts that the rate constant agrees with 4πDR_c/(1 − exp(−R_c/a)) for three contact radii a; this reduces to 4πDR_c when a is much smaller than R_c. It also builds a finite-volume diffusion operator in a neutral spherical cell and asserts the decay rate at three acceptor densities, as well as the exponential decay of initially uniform iron. Further assertions cover the neutral limit and bound the slowing caused by linearly responding holes. For D = 3e-15 cm²/s, N = 1e16 cm⁻³, T = 300 K and relative permittivity 12, the output gives τ = 1.587 h. Without the attraction the time is about 29 h, and hole screening in the cell lowers the pairing rate by 0.9 per cent.

## Numerical check

```python
"""Pairing of positive interstitial iron with negative boron acceptors.

Result under test: unpaired iron decays as exp(-t/tau), where
    tau = 1/(4 pi D N Rc),   Rc = e^2/(4 pi eps k T).
D: iron diffusivity, N: acceptor density, eps: static permittivity,
Rc: Coulomb capture radius, a: absorbing contact radius,
b: radius of the neutral spherical cell holding one acceptor.
Lengths are in cm and times in s. The host is a model medium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal

diffusivity = 3e-15
acceptor_density = 1e16
temperature = 300.0
relative_permittivity = 12.0
contact_radius = 2.5e-8

permittivity = relative_permittivity * const.epsilon_0
capture_radius = 100 * const.e**2 / (
    4 * np.pi * permittivity * const.k * temperature)
rate_constant = 4 * np.pi * diffusivity * capture_radius
pairing_time = 1 / (rate_constant * acceptor_density)


def steady_rate_constant(contact):
    """Integrate the radial transport equation outward at fixed current."""
    current = diffusivity * capture_radius

    def slope(log_radius, density):
        r = np.exp(log_radius)
        gradient = (current / (4 * np.pi * r**2 * diffusivity)
                    - density * capture_radius / r**2)
        return r * gradient

    span = (np.log(contact), np.log(1e5 * capture_radius))
    solution = solve_ivp(slope, span, [0.0], method="Radau",
                         rtol=1e-8, atol=1e-12)
    assert solution.success
    return current / solution.y[0, -1]


def cell_radius(density):
    return (3 / (4 * np.pi * density))**(1 / 3)


def uniform_hole_energy(r, b):
    """Iron energy over kT: point acceptor plus uniform hole charge."""
    return -capture_radius * (1 / r + r**2 / (2 * b**3))


def screened_energy(r, b):
    """Iron energy over kT when holes respond linearly in the cell."""
    density = 3 / (4 * np.pi * b**3)
    kappa = np.sqrt(4 * np.pi * capture_radius * density)
    x = kappa * (b - r)
    numerator = np.cosh(x) - np.sinh(x) / (kappa * b)
    denominator = np.cosh(kappa * b) - np.sinh(kappa * b) / (kappa * b)
    return -capture_radius * numerator / (denominator * r)


def no_energy(r, b):
    return np.zeros_like(r)


def cell_operator(density, energy, cells):
    """Symmetrized finite-volume operator: absorbing at a, closed at b."""
    b = cell_radius(density)
    edges = np.geomspace(contact_radius, b, cells + 1)
    centres = np.sqrt(edges[:-1] * edges[1:])
    volumes = 4 * np.pi * np.diff(edges**3) / 3
    weights = volumes * np.exp(-energy(centres, b))
    distances = np.concatenate(([centres[0] - edges[0]], np.diff(centres)))
    links = (4 * np.pi * diffusivity * edges[:-1]**2
             * np.exp(-energy(edges[:-1], b)) / distances)
    leaving = links.copy()
    leaving[:-1] += links[1:]
    diagonal = leaving / weights
    off_diagonal = -links[1:] / np.sqrt(weights[:-1] * weights[1:])
    return diagonal, off_diagonal, weights, volumes


def slowest_rate(density, energy):
    diagonal, off_diagonal, _, _ = cell_operator(density, energy, 1500)
    return eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Steady capture, including contacts large enough to alter the rate.
contacts = [contact_radius, 1e-7, capture_radius]
contact_factors = []
for contact in contacts:
    numerical = steady_rate_constant(contact)
    formula = rate_constant / (1 - np.exp(-capture_radius / contact))
    assert abs(numerical / formula - 1) < 1e-4
    contact_factors.append(numerical / rate_constant)

# Neutral cells at three densities: diffusion operator against the law.
test_densities = [1e15, 1e16, 1e17]
cell_ratios = []
for density in test_densities:
    ratio = slowest_rate(density, uniform_hole_energy) / (
        rate_constant * density)
    assert abs(ratio - 1) < 2e-3  # finite grid and finite contact radius
    cell_ratios.append(ratio)

# Time evolution of initially uniform iron in one cell.
diagonal, off_diagonal, weights, volumes = cell_operator(
    acceptor_density, uniform_hole_energy, 800)
rates, modes = eigh_tridiagonal(diagonal, off_diagonal)
initial = (volumes / volumes.sum()) / np.sqrt(weights)
amplitudes = (modes.T @ initial) * (modes.T @ np.sqrt(weights))
time_multiples = [0.5, 1.0, 3.0]
survivals = []
for multiple in time_multiples:
    survival = np.sum(amplitudes * np.exp(-rates * multiple * pairing_time))
    assert abs(survival / np.exp(-multiple) - 1) < 5e-3  # grid error
    survivals.append(survival)

# Without attraction the contact radius takes the place of Rc.
neutral_rate = slowest_rate(acceptor_density, no_energy)
neutral_formula = (4 * np.pi * diffusivity * contact_radius
                   * acceptor_density)
# The dilute formula omits a correction of order a/b, under two percent.
assert abs(neutral_rate / neutral_formula - 1) < 0.03

# Hole accumulation slows pairing, but only modestly at this density.
screened_rate = slowest_rate(acceptor_density, screened_energy)
screened_ratio = screened_rate * pairing_time
assert 0.90 < screened_ratio < 1.0

pairing_hours = pairing_time / const.hour
assert abs(pairing_hours - 1.6) < 0.05

print(f"Iron diffusivity D: {diffusivity:.1e} cm^2/s")
print(f"Acceptor density N: {acceptor_density:.1e} cm^-3")
print(f"Temperature T: {temperature:.0f} K")
print(f"Relative permittivity: {relative_permittivity:.1f} (no unit)")
print(f"Contact radius a: {contact_radius:.2e} cm")
print(f"Coulomb capture radius Rc: {capture_radius:.4e} cm")
print(f"Ratio Rc/a: {capture_radius / contact_radius:.2f} (no unit)")
print(f"Cell radius b: {cell_radius(acceptor_density):.3e} cm")
print(f"Rate constant 4 pi D Rc: {rate_constant:.4e} cm^3/s")
print(f"Pairing rate K N: {rate_constant * acceptor_density:.4e} s^-1")
print(f"Pairing time tau: {pairing_time:.1f} s")
print(f"Pairing time tau: {pairing_hours:.3f} h")
print(f"Half-life tau ln 2: {pairing_hours * np.log(2):.3f} h")
for contact, factor in zip(contacts, contact_factors):
    print(f"Steady K/(4 pi D Rc), contact {contact:.3e} cm: "
          f"{factor:.5f} (no unit)")
for density, ratio in zip(test_densities, cell_ratios):
    print(f"Cell rate/law, N = {density:.0e} cm^-3: "
          f"{ratio:.5f} (no unit)")
for multiple, survival in zip(time_multiples, survivals):
    print(f"Unpaired fraction at {multiple:.1f} tau, cell: "
          f"{survival:.5f}; exponential: {np.exp(-multiple):.5f} (no unit)")
print(f"Neutral capture time, dilute formula: "
      f"{1 / neutral_formula / const.hour:.2f} h")
print(f"Neutral capture time, cell: "
      f"{1 / neutral_rate / const.hour:.2f} h")
print(f"Screened cell rate/law: {screened_ratio:.4f} (no unit)")
print(f"Screened cell pairing time: "
      f"{1 / screened_rate / const.hour:.3f} h")
print("done: every assertion held")
```

Output:

```
Iron diffusivity D: 3.0e-15 cm^2/s
Acceptor density N: 1.0e+16 cm^-3
Temperature T: 300 K
Relative permittivity: 12.0 (no unit)
Contact radius a: 2.50e-08 cm
Coulomb capture radius Rc: 4.6417e-07 cm
Ratio Rc/a: 18.57 (no unit)
Cell radius b: 2.879e-06 cm
Rate constant 4 pi D Rc: 1.7499e-20 cm^3/s
Pairing rate K N: 1.7499e-04 s^-1
Pairing time tau: 5714.7 s
Pairing time tau: 1.587 h
Half-life tau ln 2: 1.100 h
Steady K/(4 pi D Rc), contact 2.500e-08 cm: 1.00000 (no unit)
Steady K/(4 pi D Rc), contact 1.000e-07 cm: 1.00974 (no unit)
Steady K/(4 pi D Rc), contact 4.642e-07 cm: 1.58199 (no unit)
Cell rate/law, N = 1e+15 cm^-3: 0.99999 (no unit)
Cell rate/law, N = 1e+16 cm^-3: 1.00000 (no unit)
Cell rate/law, N = 1e+17 cm^-3: 1.00000 (no unit)
Unpaired fraction at 0.5 tau, cell: 0.60653; exponential: 0.60653 (no unit)
Unpaired fraction at 1.0 tau, cell: 0.36788; exponential: 0.36788 (no unit)
Unpaired fraction at 3.0 tau, cell: 0.04979; exponential: 0.04979 (no unit)
Neutral capture time, dilute formula: 29.47 h
Neutral capture time, cell: 29.01 h
Screened cell rate/law: 0.9907 (no unit)
Screened cell pairing time: 1.602 h
done: every assertion held
```
